\section*{When Two Parallel Transistor Fingers Stop Sharing Current Equally, part 2}

Two identical transistor fingers share a drain voltage $V$ and a gate voltage $v$, which adjusts to hold the total current at $2I$. Each finger has one temperature $T_i$. Its rise above the base temperature $T_0$ is $R_s$ per watt dissipated in itself and $R_m$ per watt in its neighbour; $R_d=R_s-R_m$. At equal sharing, which a mirrored one-finger calculation imposes, both are at $T=T_0+VI(R_s+R_m)$.

The fingers obey
\begin{equation}
I_i=\frac12K(T_i)\,\eta_i^2,\qquad \eta_i=v-v_t(T_i),
\label{eq:square}
\end{equation}
with overdrive $\eta_i$, threshold voltage $v_t$ and
\begin{equation}
K(T)=K_0\frac{T_0}{T},\qquad v_t(T)=v_0-a(T-T_0).
\label{eq:KT}
\end{equation}
Small changes obey $\delta I_i=c\,\delta T_i+g\,\delta v$. At equal sharing, where $\eta_i=\eta$,
\begin{equation}
c=-\frac{K\eta^2}{2T}+K\eta a=I\left(\frac{2a}{\eta}-\frac1T\right),
\label{eq:c}
\end{equation}
and the loop gain is $\Lambda=VcR_d$. Equal sharing is stable for $\Lambda<1$ and unstable for $\Lambda>1$. The gain splits as
\begin{equation}
\Lambda=\mu-\tau,\qquad \mu=\frac{2aVIR_d}{\eta},\qquad \tau=\frac{VIR_d}{T}.
\label{eq:mutau}
\end{equation}
For $R_m>0$, $\tau<1$.

If the currents would differ by a small $\varepsilon$ at equal temperatures, then
\begin{equation}
I_1-I_2=\frac{\varepsilon}{1-\Lambda}\qquad(\Lambda<1,\ \text{leading order in }\varepsilon).
\label{eq:mismatch}
\end{equation}
With the gate voltage held instead, both fingers can run away together, with threshold
\begin{equation}
Vc(R_s+R_m)=1\qquad(\text{gate voltage fixed}).
\label{eq:common}
\end{equation}

For fingers heated over length $L$ and width $W$, with centres $D$ apart, on a thick body of conductivity $k$, with $L\ll D$ and $L\ll W$ respectively,
\begin{equation}
R_m\simeq\frac{1}{\pi kW}\left[\operatorname{arsinh}\frac WD-\sqrt{1+\frac{D^2}{W^2}}+\frac DW\right].
\label{eq:Rm}
\end{equation}
\begin{equation}
R_s\simeq\frac{1}{\pi kW}\left[\ln\frac{2W}{L}+\frac12\right].
\label{eq:Rs}
\end{equation}

We now seek the state that replaces equal sharing for $\Lambda>1$.

\subsection{The unequal state}

Let $I_1=I(1+x)$ and $I_2=I(1-x)$ with $0<x\le1$. The steady temperature of the first finger is
\begin{align}
T_1&=T_0+VI\left[R_s(1+x)+R_m(1-x)\right]\nonumber\\
&=T+VIR_d\,x=T(1+\tau x),
\end{align}
and likewise $T_2=T(1-\tau x)$. From \eqref{eq:square} and \eqref{eq:KT}, $\eta_i^2=2I_iT_i/(K_0T_0)$. With $\eta$ the overdrive of the equal state at the same $V$ and $I$,
\begin{equation}
\eta_1=\eta\sqrt{(1+x)(1+\tau x)},\qquad
\eta_2=\eta\sqrt{(1-x)(1-\tau x)} .
\end{equation}
Both fingers have the same gate voltage, so $\eta_1+v_t(T_1)=\eta_2+v_t(T_2)$, or
\begin{equation}
\eta_1-\eta_2=a(T_1-T_2)=2aVIR_d\,x=\mu\eta x .
\end{equation}
Dividing by $\eta$ leaves one equation for the imbalance:
\begin{equation}
\sqrt{(1+x)(1+\tau x)}-\sqrt{(1-x)(1-\tau x)}=\mu x .
\label{eq:branch}
\end{equation}

Both sides are positive for $x>0$, so squaring adds no solution here. The two squares on the left add up to $2+2\tau x^2$. With $X=x^2$,
\begin{equation}
\sqrt{(1-X)(1-\tau^2X)}=1+\left(\tau-\frac{\mu^2}{2}\right)X .
\label{eq:root}
\end{equation}
Squaring again and subtracting one from both sides gives
\begin{equation}
-(1+\tau^2)X+\tau^2X^2=(2\tau-\mu^2)X+\left(\tau-\frac{\mu^2}{2}\right)^2X^2 .
\end{equation}
The factor $X=0$ is the equal state. Dividing it out and collecting terms,
\begin{equation}
\mu^2-(1+\tau)^2=X\left[\left(\tau-\frac{\mu^2}{2}\right)^2-\tau^2\right]
=X\,\mu^2\left(\frac{\mu^2}{4}-\tau\right),
\end{equation}
and hence
\begin{equation}
x^2=\frac{\mu^2-(1+\tau)^2}{\mu^2(\mu^2/4-\tau)} .
\label{eq:x}
\end{equation}

Put $m=\mu^2/2$. Then \eqref{eq:x} reads $X=[2m-(1+\tau)^2]/[m(m-2\tau)]$, and
\begin{equation}
1-X=\frac{\left[m-(1+\tau)\right]^2}{m(m-2\tau)} .
\end{equation}
A negative denominator would mean $X>1$, which is excluded because no current can be negative. The denominator must therefore be positive, and then $X\le1$ holds by itself. The second squaring is legitimate only if the right side of \eqref{eq:root} is not negative. This requirement, $(m-\tau)X\le1$, becomes
\begin{align}
&(m-\tau)\left[2m-(1+\tau)^2\right]\le m(m-2\tau)\nonumber\\
\Longleftrightarrow\quad &m^2-(1+\tau)^2m+\tau(1+\tau)^2\le0\nonumber\\
\Longleftrightarrow\quad &\left[m-(1+\tau)\right]\left[m-\tau(1+\tau)\right]\le0 .
\label{eq:range}
\end{align}
The numerator of \eqref{eq:x} is non-negative for $\mu\ge1+\tau$. There the denominator is positive, since $\mu^2/4-\tau\ge(1-\tau)^2/4>0$. The second bracket in \eqref{eq:range} is positive too, because $m\ge(1+\tau)^2/2>\tau(1+\tau)$ for $\tau<1$. The first bracket must then be non-positive, and the unequal state with both fingers conducting exists for
\begin{equation}
1+\tau<\mu\le\sqrt{2(1+\tau)} .
\label{eq:window}
\end{equation}

The lower end is $\mu-\tau=1$, which is the threshold $\Lambda=1$ found from the linear problem. There $x=0$, so in this model the imbalance grows continuously from zero. With $\tau$ held at its threshold value, \eqref{eq:x} gives to leading order
\begin{equation}
x\simeq\left[\frac{8(\Lambda-1)}{(1+\tau)(1-\tau)^2}\right]^{1/2}.
\label{eq:sqrt}
\end{equation}
The square root makes the imbalance large soon after the threshold. At the upper end of \eqref{eq:window}, $x=1$ and the cooler finger switches off. Beyond it, the hot finger carrying $2I$ needs the overdrive $\eta\sqrt{2(1+\tau)}$. This is less than $\mu\eta$, the difference of the two threshold voltages, so the common gate voltage stays below the threshold of the cold finger.

\subsection{A gallium oxide example}

Consider a lateral Ga$_2$O$_3$ transistor with two fingers 200~$\mu$m wide, 50~$\mu$m apart, each heated over a length of 2~$\mu$m. All material parameters are rough typical values. The conductivity is 15~W/(m\,K) and the base is at 300~K. Then $1/(\pi kW)=106.1$~K/W, and \eqref{eq:Rs} and \eqref{eq:Rm} give
\begin{align}
R_s&\simeq106.1\,(\ln200+0.5)=615\ \text{K/W},\nonumber\\
R_m&\simeq106.1\,(2.095-1.031+0.250)=139\ \text{K/W}.
\end{align}
The full integral gives 615.6 and 139.4~K/W, so $R_d=476.1$~K/W and $R_s+R_m=755.0$~K/W.

A mobility of 80~cm$^2$/(V\,s), a 20~nm oxide of relative permittivity 9 and a gate length of 1~$\mu$m give $K_0=6.375$~mA/V$^2$, the product of mobility, oxide capacitance per area and width over gate length. The threshold voltage falls by 5~mV/K. The total current is held at 1~mA, so $I=0.5$~mA.

Because $T$, $\eta$ and $c$ all depend on $V$, the condition $\Lambda=1$ is solved numerically. It gives $V=212.1$~V, which can be followed through by hand. The power per finger is 106.1~mW and $T=300+0.1061\times755.0=380.1$~K. Then $K=6.375\times300/380.1=5.03$~mA/V$^2$ and $\eta=\sqrt{1/5.03}=0.446$~V. Equation \eqref{eq:c} gives
\begin{equation}
c=0.5\ \text{mA}\left(\frac{0.010}{0.4458}-\frac{1}{380.1}\right)\text{K}^{-1}=9.90\ \mu\text{A/K},
\end{equation}
and $\Lambda=212.1\times9.90\times10^{-6}\times476.1=1.00$.

At 180~V the gain is 0.86. Equal sharing is stable, but by \eqref{eq:mismatch} a small built-in current difference is enlarged by $1/(1-0.8605)=7.2$. At 230~V the gain is 1.076, with $\mu=1.2175$ and $\tau=0.1416$, and \eqref{eq:x} gives
\begin{equation}
x^2=\frac{1.482-1.303}{1.482\,(0.3706-0.1416)}=0.53,\qquad x=0.73 .
\end{equation}
With one temperature per finger, a gain only 8\% above one thus leaves the fingers with 0.86 and 0.14~mA, at 427 and 347~K. A mirrored calculation would report 387~K for both. The leading-order formula \eqref{eq:sqrt}, with $\tau$ taken at 230~V, gives 0.85 and is already 17\% above the full result. The following values also assume one temperature per finger. A small imbalance at 230~V grows by a factor $e$ in 0.30~ms. The cold finger switches off at 299~V. If at each voltage the gate is first set for 1~mA and then held, the common runaway \eqref{eq:common} begins at 129~V.

\subsection{A test on a thermal network}

The theorem and the unequal state were tested with the full nonlinear transistor on a chain of 25 thermal nodes, numbered from 0. Neighbours are linked by 5~mW/K, and each node leaks 0.15~mW/K to the base. Node $i$ has the heat capacity $10\,(1+0.1|i-12|)$~nJ/K. The fingers sit at nodes 8 and 16, which gives $R_s=607.7$ and $R_m=159.8$~K/W. For the same transistor and total current, $\Lambda=1$ then lies at 227.3~V. The rates were obtained from a numerical derivative of the heat equations with the gate voltage solved anew for each temperature. The largest rate was $-527$~s$^{-1}$ at 0.98 times this voltage and $+543$~s$^{-1}$ at 1.02 times. At 1.08 times, all rates about the unequal state \eqref{eq:x} were negative. Stability of that state is thus tested at this point, not proved in general.

\subsection{What the model leaves out}

One large correction comes from the conductivity, which falls as the crystal warms. For $k=k_0T_0/T$, define $\Theta$ by $k_0\,d\Theta=k\,dT$. The heat flow is then linear in $\Theta$, and integration gives
\begin{equation}
T=T_0e^{\Theta/T_0},\qquad \frac{dT}{d\Theta}=\frac{T}{T_0}.
\end{equation}
Here $\Theta$ is the rise computed with constant $k_0$. Applied to the finger means, which is an approximation, this multiplies the loop gain by $T/T_0$ and raises $T$ itself. The threshold drops from 212 to 170~V, or by 20\%. The 180~V case above, stable with constant conductivity, would then be unstable.

The crystal also conducts differently along its axes. Since $V$ enters only through the ratio $V/k$, the threshold is proportional to $k$. For isotropic conductivities of 11 and 27~W/(m\,K), a rough range over directions, it is 156 and 382~V. These are outer limits, because heat spreads along several axes at once. For principal conductivities of 11, 15 and 27~W/(m\,K) aligned with the length, width and depth directions in any order, the threshold lies between 184 and 284~V.

A resistance $R_a$ in series with each source acts the other way. The gate change seen by the channel is $\delta v-R_a\delta I$, so
\begin{equation}
\delta I=c\,\delta T+g(\delta v-R_a\delta I)
\quad\Longrightarrow\quad c\to\frac{c}{1+gR_a},\qquad g=K\eta .
\end{equation}
With 25~$\Omega$, taken as independent of temperature, the threshold rises to 225~V. The resistance must belong to each finger separately. One in the common lead shifts both fingers alike and drops out of the difference.

A cold plane under a 500~$\mu$m substrate lowers the self resistance by about 15~K/W but $R_s-R_m$ by only 0.02~K/W, since it cools both fingers almost equally. At the centre point of a finger the rise from its own heat is 1.09 times the mean, which includes the variation across the heated length. A model with one temperature per finger also forces the current to be uniform along the width, and for fingers this wide that is a serious limit. If the current may vary along the fingers, with the same transistor law and constant conductivity, equal sharing is lost at about 184~V instead of 212~V. At 180~V the gain is then already 0.97 instead of 0.86, and a small mismatch in $K$ between the fingers is enlarged about 25 times instead of the 7.2 found above. A state with a hot spot in one finger also exists at 180~V beside the equal one, so a large enough disturbance can bring it on before equal sharing is lost. At 230~V the current contracts into a narrow hot spot in one finger. The computed hot spots reach roughly 1100~K at 180~V and 2000~K at 230~V, far outside the range in which the parameters can be trusted. The state with 0.86 and 0.14~mA is therefore a result of the one-temperature model, not a prediction for a device of these dimensions. The corrections also combine: with the current free to vary along the width and the conductivity falling as $1/T$, equal sharing is lost at about 145~V.

The electrical assumptions are less strained. At threshold the overdrive is 14 times the thermal voltage, which supports the square law there, though not close to switch-off, where the overdrive of the cold finger vanishes. The drift speed in the channel, estimated with the mobility at 300~K, is $3.6\times10^5$~cm/s, against a rough saturation speed of $10^7$~cm/s. The mean drain field at 230~V over 10~$\mu$m is 0.23~MV/cm, against a rough intrinsic breakdown field of 8~MV/cm. The peak field at the gate edge is higher and was not computed.

\subsection{The model beside a real device}

The example has the dimensions and rough material values of a lateral Ga$_2$O$_3$ power transistor, but its operating point is unusual for a switch. A current of 2.5~mA per millimetre of finger width is far below what such a device carries when fully on, and here it flows continuously at some 200~V. This is the condition of a transistor used as a linear regulator, or held partly on during a slow transition. Relaxing the assumptions of a constant, isotropic conductivity and of a uniform current along the width moves the threshold by tens of per cent. The electrical inputs can matter more. The fall of the threshold voltage with temperature is uncertain, and the positive part of $c$ is proportional to it at fixed current and temperature. With 2, 3 and 7~mV/K in place of 5~mV/K, the one-temperature threshold is about 760, 420 and 140~V. A mobility falling as $T^{-3/2}$ or $T^{-2}$ instead of $1/T$ raises it to about 250 or 320~V. The value 212~V therefore belongs to the inputs chosen and is not a rating. Charge trapping is not included, and its effect has not been estimated. The inputs and the results of the one-temperature model are collected in the numerical output below.

For a design at fixed total current, the condition suggests two remedies within this model. One is to design each finger so that $\eta>2aT$, about 3.8~V at 380~K for the values used here, which makes $c$ negative. Since $\eta^2=2I/K$, at the current of the example this needs a $K$ about 70 times smaller. A longer gate alone cannot provide this here, since it would have to be about 70~$\mu$m long, more than the distance between the fingers. Raising the current of the present device instead does not help at this drain voltage, because the heating raises $2aT$ as well. From $\eta=T\sqrt{2(I/T)/(K_0T_0)}$ and $I/T<1/[V(R_s+R_m)]$, the overdrive stays below 0.26 times $2aT$ at 212~V, whatever the current. The other is to give each finger its own source resistance. A single resistor per finger acts only on the total current of that finger; to oppose a concentration of current along a wide finger, the resistance must be distributed along the width. If neither is possible and $\Lambda$ comes near one, both fingers must be kept in the calculation, with a small difference between them from the start. For wide fingers the current must also be free to vary along the width. A small initial difference does not reveal a hot spot that exists beside a stable equal state, as at 180~V here. To look for one, the calculation must also be started from a strongly concentrated current.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical Ga2O3 transistor)
base temperature 300 K; total current 1.00 mA
finger width 200 um; pitch 50 um
heated length 2.0 um; gate length 1.0 um
gate-drain length 10 um; substrate 500 um
thermal conductivity 15 W/(m K)
heat capacity 2.9 J/(cm3 K)
mobility 80 cm2/(V s); oxide 20 nm
oxide relative permittivity 9
threshold voltage fall 5.0 mV/K
K at base temperature 6.375 mA/V2
THERMAL RESISTANCES
self 615.6 K/W; mutual 139.4 K/W
self minus mutual 476.1 K/W; sum 755.0 K/W
THRESHOLD OF EQUAL SHARING
drain voltage at gain 1: 212.1 V
finger temperature there 380.1 K
overdrive there 0.4458 V
current temperature coefficient there 9.900 uA/K
power per finger there 106.1 mW
fixed-gate runaway voltage, same current: 128.9 V
BELOW AND ABOVE
180 V: gain 0.8605; equal temperature 368.0 K; c 10.040 uA/K
230 V: gain 1.0760; equal temperature 386.8 K; c 9.825 uA/K
230 V: mu 1.2175; tau 0.1416; imbalance x 0.7266
230 V: x from numerical shared-gate solution 0.7266
230 V: final currents 0.863 mA and 0.137 mA
230 V: final temperatures 426.6 K and 347.0 K
230 V: growth time of a small imbalance 0.303 ms
one finger switches off at 298.8 V
NETWORK TEST
self 607.7 K/W; mutual 159.8 K/W; threshold 227.3 V
largest rate at 0.98 threshold -527.1 1/s
largest rate at 1.02 threshold 542.7 1/s
negative-coefficient case: gain -1.46, stable
NEGLECTED EFFECTS
conductivity falling as 1/T: threshold 169.6 V
conductivity 11 W/(m K): threshold 155.6 V
conductivity 27 W/(m K): threshold 381.8 V
source resistance 25 ohm: threshold 225.2 V
cold substrate base: self resistance change -14.7 K/W
cold substrate base: self-minus-mutual change -0.024 K/W
finger centre rise over mean rise, own heat: 1.086
mean drain field at 230 V: 0.230 MV/cm
rough breakdown field 8 MV/cm
overdrive over thermal voltage at threshold 13.6
channel drift speed 3.57e+05 cm/s; rough saturation 1e+07 cm/s
\end{verbatim}
